\section*{Cap field in a leaky low-k bilayer under constant voltage}

\section{Problem}

A planar capacitor contains two dielectrics in series: a cap of thickness $d_c=10$ nm and relative permittivity $5$, and a low-k film of thickness $d_f=40$ nm and relative permittivity $2.5$. The cap touches the cathode and the film touches the anode. At $t=0$ a voltage $V=10$ V is switched on and then held. There is no charge inside the stack at that instant.

Both layers leak. Their conductivities $s_c$ and $s_f$ are constant and uniform, with $s_f=10\,s_c$. The leakage is bulk-limited: the contacts supply the current that the layers can carry, and inject no excess space charge.

\begin{enumerate}
\item Show that the field in the cap rises from 1.11 to 7.14 MV/cm.
\item Find how the field changes in time, and the charge that causes the change. For numbers take $s_f=10^{-15}$ S/cm.
\item Decide what ``ten times more conductive'' must mean if conduction depends on field. Estimate how Poole--Frenkel conduction, tunnelling, breakdown and a change of temperature limit the result.
\end{enumerate}

\section{Solution: the two limiting fields}

Let $x$ run from cathode to anode. The electric field points towards the cathode, so its $x$ components are $-E_c$ and $-E_f$, where $E_c$ and $E_f$ are positive magnitudes. We write $\varepsilon_c=5\varepsilon_0$ and $\varepsilon_f=2.5\varepsilon_0$.

The field is uniform within each layer. Inside a uniform ohmic layer, charge conservation and Gauss's law give
\begin{equation}
\frac{\partial\rho}{\partial t}=-\frac{\partial (sE_x)}{\partial x}
=-\frac{s}{\varepsilon}\,\rho ,
\end{equation}
so a charge density $\rho$ that is zero at the start stays zero. Charge can collect at the interface, where $s$ and $\varepsilon$ jump. The voltage condition is therefore
\begin{equation}
E_c d_c+E_f d_f=V,\qquad E_f=\frac{V-E_cd_c}{d_f}.
\label{voltage}
\end{equation}

Just after the step, conduction has had no time to bring charge to the interface. The electric displacement is continuous there, so $\varepsilon_cE_c=\varepsilon_fE_f$. Inserting $E_f=(\varepsilon_c/\varepsilon_f)E_c$ in the voltage condition gives
\begin{align}
V&=E_c(0)\left(d_c+d_f\frac{\varepsilon_c}{\varepsilon_f}\right),\\
E_c(0)&=\frac{V}{d_c+d_f\varepsilon_c/\varepsilon_f}
=\frac{10\ \mathrm{V}}{(10+40\times2)\ \mathrm{nm}}
=1.11\ \mathrm{MV/cm}.
\label{initial}
\end{align}
The last step uses $1\ \mathrm{V/nm}=10\ \mathrm{MV/cm}$. The film field is twice as large, 2.22 MV/cm, because its permittivity is half that of the cap.

In the steady state the interface charge no longer changes. As much conduction current must leave the interface as reaches it, so $s_cE_c=s_fE_f$. Now $E_f=(s_c/s_f)E_c$, and
\begin{equation}
E_c(\infty)=\frac{V}{d_c+d_fs_c/s_f}
=\frac{10\ \mathrm{V}}{(10+40/10)\ \mathrm{nm}}
=7.14\ \mathrm{MV/cm}.
\label{final}
\end{equation}
This proves the first claim. The film field has fallen to 0.714 MV/cm. The cap now takes 7.14 V of the 10 V, although it is one fifth of the total thickness.

Permittivity has dropped out of the final field, and conductivity does not enter the initial one. Comparing the denominators of \eqref{initial} and \eqref{final} shows that the cap field rises if
\begin{equation}
\frac{s_c}{s_f}<\frac{\varepsilon_c}{\varepsilon_f}.
\end{equation}
Here the two sides are 0.1 and 2. If they were equal, the fields would not change. For a perfectly insulating cap, $s_c/s_f\to0$, the whole voltage would finally lie across the cap and its field would be $V/d_c=10$ MV/cm.

\section{Solution: the charge and the time}

Gauss's law at the interface gives the charge per area as the displacement on the film side minus that on the cap side:
\begin{equation}
\Sigma=(-\varepsilon_fE_f)-(-\varepsilon_cE_c)
=\varepsilon_cE_c-\varepsilon_fE_f .
\label{sigma}
\end{equation}
The current densities along $x$ are $-s_cE_c$ and $-s_fE_f$. Charge grows at the rate at which current arrives from the cap minus the rate at which it leaves into the film:
\begin{equation}
\frac{d\Sigma}{dt}=-s_cE_c-(-s_fE_f)=s_fE_f-s_cE_c .
\label{conservation}
\end{equation}
At the start the current magnitudes are $s_fE_f=2.2\times10^{-9}$ A/cm$^2$ and $s_cE_c=1.1\times10^{-10}$ A/cm$^2$. If electrons carry the current, the film takes them from the interface twenty times faster than the cap delivers them. The interface becomes positive. This charge strengthens the field between itself and the cathode, in the cap, and weakens the field in the film.

To obtain the time dependence, we differentiate \eqref{voltage} at constant $V$, which gives $dE_f/dt=-(d_c/d_f)\,dE_c/dt$. With \eqref{sigma}, equation \eqref{conservation} becomes
\begin{equation}
\left(\varepsilon_c+\varepsilon_f\frac{d_c}{d_f}\right)\frac{dE_c}{dt}
=s_f\frac{V-E_cd_c}{d_f}-s_cE_c .
\end{equation}
Multiplication by $d_f$ and collection of the terms in $E_c$ yield
\begin{equation}
(\varepsilon_cd_f+\varepsilon_fd_c)\frac{dE_c}{dt}
=s_fV-(s_cd_f+s_fd_c)E_c .
\end{equation}
The right side vanishes at $E_c=s_fV/(s_cd_f+s_fd_c)$, which is \eqref{final} with numerator and denominator multiplied by $s_f$. The equation is thus $dE_c/dt=[E_c(\infty)-E_c]/\tau$, and
\begin{align}
E_c(t)&=E_c(\infty)-[E_c(\infty)-E_c(0)]e^{-t/\tau},
\label{transient}\\
\tau&=\frac{\varepsilon_cd_f+\varepsilon_fd_c}{s_cd_f+s_fd_c}
=\frac{\varepsilon_0(200+25)}{s_f(4+10)} .
\end{align}
With $\varepsilon_0=8.854\times10^{-14}$ F/cm and the given $s_f$, $\tau$ is about 1420 s, or 24 minutes. After one time constant the cap field is 4.92 MV/cm. At fixed conductivity ratio, $\tau$ is inversely proportional to the conductivities, while both limiting fields stay the same.

The final charge is
\begin{equation}
\Sigma(\infty)=\varepsilon_0(5\times7.143-2.5\times0.714)\ \mathrm{MV/cm}
=3.0\ \mu\mathrm{C/cm^2},
\end{equation}
or $1.9\times10^{13}$ elementary charges per cm$^2$. The model assumes that the interface can hold this charge. If too few states there can give up electrons, charge must be found elsewhere and the fields need not remain uniform within the layers.

As a check, the potential was also calculated on 50 elements of 1 nm, with charge allowed to appear at every inner node. Its cap field went from 1.111 to 7.143 MV/cm, and the charge collected at the interface, with the sign found above.

Reversing the voltage reverses both fields and the sign of $\Sigma$. In this ohmic model it leaves the field magnitudes and $\tau$ unchanged.

\section{Solution: what the factor of ten must mean}

Let the conduction currents now be functions $J_c(E_c)$ and $J_f(E_f)$, and define apparent conductivities $J_c/E_c$ and $J_f/E_f$. Steady current continuity still reads
\begin{equation}
\frac{J_c}{E_c}\,E_c=\frac{J_f}{E_f}\,E_f .
\end{equation}
Equation \eqref{final} therefore survives if the apparent conductivities differ by ten at the two \emph{final} fields. A factor of ten measured at low field, or at one common field, is a different condition.

\subsection{Poole--Frenkel conduction}

Suppose that electrons escape thermally from traps that are positive when empty. Along the downhill direction, the potential energy at distance $r$ from the trap is
\begin{equation}
U(r)=-\frac{q^2}{4\pi\varepsilon_{\rm opt}r}-qEr ,
\end{equation}
where $q$ is the elementary charge. The optical permittivity $\varepsilon_{\rm opt}$ is used on the assumption that the escape is too fast for the ions to follow. Setting $dU/dr=0$ gives $r_0^2=q/(4\pi\varepsilon_{\rm opt}E)$. At this distance the two terms are equal, so $U(r_0)=-2qEr_0$. The barrier is lowered by
\begin{equation}
\Delta(E)=2qEr_0=\sqrt{\frac{q^3E}{\pi\varepsilon_{\rm opt}}},
\qquad J=AE\,e^{\Delta(E)/kT}.
\end{equation}
Here $A$ is the conductivity extrapolated to zero field.

Take rough optical permittivities of $3.6\varepsilon_0$ for the cap and $2.0\varepsilon_0$ for the film, and a temperature of 378 K, where $kT=0.0326$ eV. If the factor of ten belongs to the low-field conductivities, $A_f=10A_c$, the steady condition is
\begin{equation}
E_ce^{\Delta_c/kT}=10\,E_fe^{\Delta_f/kT}.
\end{equation}
Solved together with \eqref{voltage}, it gives $E_c=3.4$ MV/cm, about half the ohmic value. As the cap field rises and the film field falls, the cap becomes more conductive and the film less so, which opposes further transfer of voltage. The value depends on the rough inputs: optical permittivities of $4.5\varepsilon_0$ and $1.8\varepsilon_0$ would give 4.1 MV/cm. It fixes only the ratio $A_f/A_c$, not the size of the current. If $A_f$ were the $10^{-15}$ S/cm used above, the film would carry about 100 A/cm$^2$ at the first instant and 2.5 A/cm$^2$ in the steady state, far above the leakage of a working dielectric. A realistic $A_f$ must be many orders of magnitude smaller, and the ohmic $\tau$ does not apply to this case.

One can also ask which low-field ratio would preserve 7.14 MV/cm. At the ohmic final fields, $\Delta_c=1.069$ eV and $\Delta_f=0.454$ eV. Then
\begin{equation}
\frac{A_f}{A_c}=\frac{E_c}{E_f}\,e^{(\Delta_c-\Delta_f)/kT}
\approx1.6\times10^9 .
\end{equation}
The required low-field contrast is enormous, and very sensitive to the exponent: with $\Delta/2kT$ in place of $\Delta/kT$, the form that applies to donor traps without compensation, it falls to about $10^5$, while the steady field for $A_f=10A_c$ becomes 3.7 MV/cm. The formula also needs traps deeper than the lowering itself, so in the cap they would have to lie more than about 1.07 eV below the conduction band.

\subsection{Tunnelling from the cathode}

Let the conduction band of the cap lie $\phi$ above the cathode Fermi level. In the field $E_c$ an electron at the Fermi level meets a triangular barrier $\phi-qE_cx$, which ends at $x=\phi/(qE_c)$. For tunnelling mass $m^*$ the semiclassical exponent is
\begin{align}
G&=\frac{2}{\hbar}\int_0^{\phi/(qE_c)}\sqrt{2m^*(\phi-qE_cx)}\,dx\notag\\
&=\frac{2\sqrt{2m^*}}{\hbar qE_c}\int_0^\phi u^{1/2}\,du
=\frac{4\sqrt{2m^*}\,\phi^{3/2}}{3\hbar qE_c},
\end{align}
with $u=\phi-qE_cx$. We neglect the change in transverse kinetic energy caused by the different masses in cathode and cap. An electron whose energy for motion along $x$ is $\epsilon$, measured from the Fermi level, then sees the height $\phi-\epsilon$. Its transmission below the barrier top is $P=e^{-G(\phi-\epsilon)}$, where $G(\phi-\epsilon)$ denotes the exponent above with $\phi$ replaced by $\phi-\epsilon$. Above the top, $P$ is set to one.

For a free-electron cathode, the current is the sum of $qv_xP$ over occupied states, with two spins. Using $v_x\,dk_x=d\epsilon/\hbar$ and integrating the Fermi occupation over transverse motion, which supplies the factor $(2\pi m_e/\hbar^2)kT\ln(1+e^{-\epsilon/kT})$, we obtain
\begin{equation}
J_t=\frac{qm_ekT}{2\pi^2\hbar^3}\int P(\epsilon)
\ln\!\left(1+e^{-\epsilon/kT}\right)d\epsilon .
\end{equation}
The prefactor is $2q/(2\pi)^3$ times $1/\hbar$ times $2\pi m_ekT/\hbar^2$. Image-force lowering is left out.

With rough values $\phi=2$ eV and $m^*=0.5m_e$, $G=19.1$ at 7.14 MV/cm. At 378 K the integral gives $J_t=0.55$ A/cm$^2$, against an ohmic current of $7.1\times10^{-10}$ A/cm$^2$. The ohmic steady state is thus inconsistent with this barrier. Adding the tunnel current to the ohmic cap current, with the film still ohmic, changes the steady condition to
\begin{equation}
s_cE_c+J_t(E_c)=s_fE_f .
\end{equation}
Its solution is $E_c=3.5$ MV/cm. A barrier of 3 eV, all else held fixed, gives 6.2 MV/cm, so the limit depends strongly on the contact. For both barriers the triangle ends inside the 10 nm cap, as the formula requires. For the 2 eV barrier the current at the steady field is thermally assisted: nearly nine tenths of it comes from electrons above the Fermi level, and it is about ten times the low-temperature current. At fixed conductivities the steady field rises from 3.45 to 3.56 MV/cm on cooling from 378 K to 298 K.

The approximations shift these numbers. Image-force lowering, with a relative permittivity of 3.6, would raise $J_t$ at 7.14 MV/cm about sevenfold and reduce the two steady fields to about 3.2 and 6.0 MV/cm. Conserving transverse momentum, with the mass $0.5m_e$ in all directions in the cap, would by itself halve $J_t$ and raise the steady fields by a little under 0.1 MV/cm. The semiclassical $P$ also lacks a prefactor: exact transmission through the triangle, for a cathode Fermi energy of 5 to 11 eV, about doubles $J_t$ and lowers the steady fields to about 3.4 and 6.15 MV/cm.

The value for 2 eV is close to the Poole--Frenkel value, but the two calculations contain different physics and separate rough parameters. Their closeness is no confirmation of either, and their combined effect has not been calculated.

\subsection{Breakdown and temperature}

Take 6 MV/cm as a rough breakdown field of the cap. Solving \eqref{transient} for the time at which the purely ohmic model reaches it gives
\begin{equation}
t=\tau\ln\frac{E_c(\infty)-E_c(0)}{E_c(\infty)-6\ \mathrm{MV/cm}}
=1423\ \mathrm{s}\times\ln\frac{6.032}{1.143}
\approx2370\ \mathrm{s}.
\end{equation}
A cap that is safe at the first instant may therefore fail about 40 minutes later at the same voltage. To keep the final ohmic field below 6 MV/cm, the voltage must stay below $6\ \mathrm{MV/cm}\times14\ \mathrm{nm}=8.4$ V. This limit assumes the stated thicknesses and conductivity ratio, and ignores slow damage below the breakdown field. If tunnelling holds the field at 3.5 MV/cm, as for the 2 eV barrier, this breakdown field is not reached. With the 3 eV barrier the steady field of 6.2 MV/cm lies slightly above it.

In the ohmic model, temperature changes the final fields through the conductivity ratio. If the activation energy of the cap exceeds that of the film by a rough $\delta=0.1$ eV, cooling from 378 K to 298 K changes the ratio to
\begin{equation}
10\exp\!\left[\frac{\delta}{k}\left(\frac{1}{298\ \mathrm K}
-\frac{1}{378\ \mathrm K}\right)\right]=22.8 .
\end{equation}
Equation \eqref{final}, at the same voltage, then gives 8.5 MV/cm. Cooling slows the leakage but raises the final ohmic cap field; with the opposite difference in activation energies it would lower that field. The large rise belongs to the ohmic model: with Poole--Frenkel conduction the same cooling, with the low-field ratio going from 10 to 22.8, moves the cap field only from 3.42 to 3.48 MV/cm.

\section{Comparison with a real stack}

The parameters resemble a porous SiCOH film under a SiCN cap in a planar test capacitor. They are rough: leakage varies strongly with composition, processing and moisture. Ten volts across 50 nm is a stress condition, far above the roughly one-volt supply of logic circuits. Between neighbouring metal lines the leakage path may also run sideways along the cap interface, where this series model does not apply. A conductivity independent of field is a doubtful assumption at these fields. If the factor of ten belongs to the low-field conductivities, the Poole--Frenkel estimate lowers the final cap field from 7.1 to about 3.4 MV/cm, and tunnelling through a 2 eV barrier has an effect of similar size. Excess charge injected by the contacts would also change the fields; its size has not been estimated. The value 7.14 MV/cm is the steady field for a true operating ratio of ten, and whether a given stack can reach it depends on the current--field curves of both layers, on injection at the cathode and on the breakdown strength of the cap.

\section*{Computed results}
\begin{verbatim}
Applied voltage: 10.0 V
Cap thickness: 10 nm
Film thickness: 40 nm
Cap relative permittivity: 5.0
Film relative permittivity: 2.5
Conductivity ratio film/cap: 10.0
Film conductivity (rough): 1.00e-15 S/cm
Cap conductivity: 1.00e-16 S/cm
Temperature: 378 K
Thermal energy kT: 0.0326 eV
Initial equivalent thickness: 90.0 nm
Final equivalent thickness: 14.0 nm
Initial cap field: 1.111 MV/cm
Initial film field: 2.222 MV/cm
Final cap field: 7.143 MV/cm
Final film field: 0.714 MV/cm
Grid initial cap field: 1.111 MV/cm
Grid final cap field: 7.143 MV/cm
Cap field rise factor: 6.429
Final cap voltage: 7.143 V
Final film voltage: 2.857 V
Initial cap conduction current: 1.111e-10 A/cm2
Initial film conduction current: 2.222e-09 A/cm2
Final ohmic current: 7.143e-10 A/cm2
Final interface charge: 3.004 uC/cm2
Interface charges per area: 1.875e+13 1/cm2
Time constant: 1423 s
Cap field after one time constant: 4.924 MV/cm
Cap optical permittivity (rough): 3.6
Film optical permittivity (rough): 2.0
PF lowering in cap at final field: 1.069 eV
PF lowering in film at final field: 0.454 eV
PF cap field, low-field ratio ten: 3.418 MV/cm
PF low-field ratio needed for ohmic result: 1.61e+09
Cathode barrier (rough): 2.0 eV
Tunnelling mass (rough): 0.5 electron masses
WKB exponent at final cap field: 19.13
Tunnel current at final cap field: 5.52e-01 A/cm2
Tunnel/ohmic current ratio: 7.73e+08
Steady cap field with tunnelling: 3.452 MV/cm
Ohmic time to reach that field: 699 s
Higher cathode barrier: 3.0 eV
Steady cap field, higher barrier: 6.243 MV/cm
Cap breakdown field (rough): 6.0 MV/cm
Ohmic time to breakdown field: 2367 s
Voltage for final field at breakdown: 8.40 V
Activation energy, cap minus film (rough): 0.10 eV
Cooler temperature: 298 K
Conductivity ratio when cooler: 22.80
Final ohmic cap field when cooler: 8.507 MV/cm
\end{verbatim}
